# Darken's Interdiffusion Coefficient and the Kirkendall Velocity at Constant Atomic Volume

## Definitions and conventions

A binary substitutional alloy contains atoms A and B with number densities $c_A$ and $c_B$. Both species have the same atomic volume at every composition, so $c=c_A+c_B$ is constant; the small volume held by vacancies is neglected. The mole fractions are $x_B=c_B/c\equiv x$ and $x_A=1-x$. Composition varies along $z$ alone.

Two frames are needed. The **lattice frame** moves with the local crystal planes, which inert markers make visible. The **end frame** is fixed to the far, undisturbed end of the specimen. In it, the local planes move with velocity $v(z,t)$, positive toward $+z$.

Fluxes in the lattice frame are $J_i$, and they define the intrinsic diffusivities $D_i(x)$:

$$J_i=-D_i\,\frac{\partial c_i}{\partial z},\qquad i=A,B. \tag{1}$$

Fluxes in the end frame are $\tilde J_i$. An atom at rest on its plane is carried along at velocity $v$, so

$$\tilde J_i=J_i+c_i v. \tag{2}$$

Atoms move by exchange with vacancies. I assume that dislocations and other sources and sinks keep the vacancies at equilibrium, that no pores form, and that lattice sites are created or removed so as to change the length along $z$ and not the cross-section.

## First case: equal intrinsic diffusivities

Constant $c$ means that the two gradients are opposite:

$$\frac{\partial c_A}{\partial z}=-\frac{\partial c_B}{\partial z}. \tag{3}$$

If $D_A=D_B=D$, then (1) gives $J_A+J_B=0$. Every A atom that crosses a plane is replaced by a B atom, no plane has to move, and one coefficient $D$ describes the mixing.

## Unequal diffusivities

Now let $D_A\ne D_B$. Equations (1) and (3) leave a net atomic flux across a lattice plane:

$$J_A+J_B=-D_A\frac{\partial c_A}{\partial z}-D_B\frac{\partial c_B}{\partial z}=-(D_B-D_A)\frac{\partial c_B}{\partial z}. \tag{4}$$

Atoms are conserved in the end frame, $\partial c_i/\partial t=-\partial\tilde J_i/\partial z$. Adding the two equations and using constant $c$,

$$0=\frac{\partial c}{\partial t}=-\frac{\partial}{\partial z}(\tilde J_A+\tilde J_B).$$

The total flux is therefore the same at every $z$. It vanishes at the undisturbed end, hence everywhere. Summing (2) over the species gives $J_A+J_B+cv=0$, and with (4)

$$\boxed{v=-\frac{J_A+J_B}{c}=(D_B-D_A)\frac{\partial x}{\partial z}} \tag{5}$$

This is the Kirkendall velocity. If A is the faster species and $x$ rises with $z$, $v$ is negative: the planes drift toward the A-rich side, which is losing atoms.

For the flux of B, insert (1) and (5) into (2), with $c_B\,\partial x/\partial z=x\,\partial c_B/\partial z$:

$$\tilde J_B=-D_B\frac{\partial c_B}{\partial z}+x(D_B-D_A)\frac{\partial c_B}{\partial z}
=-\left[(1-x)D_B+xD_A\right]\frac{\partial c_B}{\partial z}.$$

Hence

$$\boxed{\tilde D=x_A D_B+x_B D_A},\qquad \frac{\partial x}{\partial t}=\frac{\partial}{\partial z}\left(\tilde D\frac{\partial x}{\partial z}\right). \tag{6}$$

Since $\tilde J_A=-\tilde J_B$ and the gradients are opposite too, the same $\tilde D$ serves for A. The weights are crossed: each diffusivity is multiplied by the fraction of the *other* species.

**Limits.** For $D_A=D_B$ the first case returns. For $x\to0$, $\tilde D\to D_B$: mixing in nearly pure A is governed by the solute. If A cannot jump, $D_A=0$, then $\tilde D=x_AD_B$, and A still has a flux in the end frame, $\tilde J_A=c_Av$, because the moving lattice carries it.

The vacancy flux in the lattice frame is $J_V=-(J_A+J_B)=cv$. Its divergence must be supplied by sources, so $\partial v/\partial z$ is the rate of site creation per existing site. Where it is negative, sites are removed.

## Thermodynamics inside the intrinsic coefficients

So far the $D_i$ are given functions. They can be related to tracer diffusivities $D_i^*$, measured without a chemical gradient, if each species responds to its own chemical potential alone:

$$J_i=-\frac{c_iD_i^*}{kT}\frac{\partial\mu_i}{\partial z}. \tag{7}$$

This neglects cross terms between the species and is an approximation, unlike the kinematics above.

Let $g(x)$ be the free energy per atom, so that $N=N_A+N_B$ atoms have $G=Ng(N_B/N)$. Because $\partial x/\partial N_B=(1-x)/N$ and $\partial x/\partial N_A=-x/N$,

$$\mu_B=g+(1-x)g',\qquad \mu_A=g-xg'.$$

Differentiating, the terms in $g'$ cancel:

$$\frac{d\mu_B}{dx}=(1-x)g'',\qquad \frac{d\mu_A}{dx}=-xg''. \tag{8}$$

These obey the Gibbs–Duhem relation $x_A\,d\mu_A+x_B\,d\mu_B=0$. Put (8) into (7), with $c_B=cx$ and $c_A=c(1-x)$:

$$J_B=-D_B^*\frac{x(1-x)g''}{kT}\,c\frac{\partial x}{\partial z},\qquad
J_A=+D_A^*\frac{x(1-x)g''}{kT}\,c\frac{\partial x}{\partial z}.$$

Since $c\,\partial x/\partial z$ equals $\partial c_B/\partial z$ and $-\partial c_A/\partial z$, both have the form (1) with one common factor:

$$D_i=D_i^*\Phi,\qquad \Phi=\frac{x(1-x)g''}{kT}. \tag{9}$$

For a regular solution,

$$g=g_{\rm lin}+kT[x\ln x+(1-x)\ln(1-x)]+w\,x(1-x),$$

where $g_{\rm lin}$ is linear in $x$. Then $g''=kT/[x(1-x)]-2w$ and

$$\Phi=1-\frac{2w\,x(1-x)}{kT}. \tag{10}$$

**Limits.** An ideal solution ($w=0$) and a dilute one both give $\Phi=1$. At a spinodal, $g''=0$, and $\tilde D$ and $v$ vanish together at finite gradient.

## A step couple

Two long blocks of compositions $x_L$ (at $z<0$) and $x_R$ (at $z>0$) are joined at $t=0$. No length enters, so $x$ depends on $\lambda=z/\sqrt t$. With primes now denoting $d/d\lambda$, $\partial x/\partial t=-(\lambda/2t)x'$ and $\partial x/\partial z=x'/\sqrt t$, and (6) becomes

$$-\frac{\lambda}{2}x'=(\tilde Dx')'. \tag{11}$$

The velocity (5) is

$$v=\frac{F(\lambda)}{\sqrt t},\qquad F=(D_B-D_A)x'. \tag{12}$$

A marker moves with the lattice, $dz/dt=v$. Writing $z=\lambda\sqrt t$,

$$\frac{\lambda}{2\sqrt t}+\sqrt t\,\frac{d\lambda}{dt}=\frac{F}{\sqrt t}
\quad\Rightarrow\quad \frac{d\lambda}{d\ln t}=F(\lambda)-\frac{\lambda}{2}.$$

A marker from the initial interface settles where the right side vanishes:

$$F(\lambda_K)=\frac{\lambda_K}{2},\qquad z_K=\lambda_K\sqrt t,\qquad v_K=\frac{z_K}{2t}. \tag{13}$$

A small deviation obeys $d\,\delta\lambda/d\ln t=(F'-\tfrac12)\,\delta\lambda$, so the plane is stable if $F'(\lambda_K)<\tfrac12$.

**Small-step limit.** For small $\Delta x=x_R-x_L$ the coefficients are nearly constant, and (11) gives $x'=\Delta x\,e^{-\lambda^2/4\tilde D}/\sqrt{4\pi\tilde D}$. To leading order in $\Delta x$ the exponential is 1 at the marker, and (13) yields

$$z_K\approx(D_B-D_A)\,\Delta x\,\sqrt{\frac{t}{\pi\tilde D}}. \tag{14}$$

**Constant ratio of diffusivities.** Let $D_A=\alpha h(x)$ and $D_B=\beta h(x)$, with constants $\alpha,\beta$. Then $\tilde D=hm$, where $m=(1-x)\beta+x\alpha$. Define $q=\tilde Dx'$, so that $F=(\beta-\alpha)q/m$. From (11), $q'=-\lambda x'/2$, and $m'=(\alpha-\beta)x'$. Therefore

$$F'=(\beta-\alpha)\left(\frac{q'}{m}-\frac{qm'}{m^2}\right)
=\frac{(\beta-\alpha)x'}{m}\left(F-\frac{\lambda}{2}\right). \tag{15}$$

At a root of (13), $F'=0$. The plane is stable, and $F-\lambda/2$ crosses zero there with slope $-\tfrac12$. Two successive crossings cannot both be downward, so there is one root. The sign change of (15) at that root makes it the place of greatest speed.

**Recovering $\tilde D$ from a profile.** Integrate (11) from the left end, where $x'=0$, to a chosen composition $x_*$, and return to $z$:

$$\tilde D(x_*)=-\frac{1}{2t}\left(\frac{\partial x}{\partial z}\right)^{-1}_{x_*}\int_{x_L}^{x_*}z\,dx. \tag{16}$$

This is Matano's formula, with $z=0$ at the initial interface in the end frame. It yields $\tilde D$ alone. Adding the velocity of the interface marker separates $D_A$ from $D_B$, but only at the composition of the marker plane.

## Worked example: a copper–nickel couple

Take A = Cu and B = Ni, with $x_L=0.02$ and $x_R=0.30$, held for 24 h (86400 s) at 1000 °C, where $kT=0.1097$ eV. The material inputs are rough: $D_i^*=D_{i0}^*e^{-5x}$ with $D_{i0}^*=0.16$ µm²/s for Cu and 0.055 µm²/s for Ni, and $w=0.10$ eV. The ratio of the two coefficients is constant, so (15) applies.

Equation (11) was solved by iterating its integrated form on a grid. Equation (13) then gives $\lambda_K=-0.0386$ µm/s$^{1/2}$. At this plane $x=0.1246$ and $\partial x/\partial z=1.455\times10^{-3}$ µm$^{-1}$. The steps, with each result computed from unrounded values, are

$$\Phi=1-\frac{2(0.10)(0.1246)(0.8754)}{0.1097}=0.801,$$

$$D_{\rm Cu}=0.16\,e^{-0.623}(0.801)=0.0688,\qquad D_{\rm Ni}=0.0236\ \text{µm}^2/\text{s},$$

$$\tilde D=0.8754(0.0236)+0.1246(0.0688)=0.0293\ \text{µm}^2/\text{s},$$

or $2.9\times10^{-10}$ cm²/s. The velocity after 24 h is

$$v=(0.0236-0.0688)(1.455\times10^{-3})\ \text{µm/s}=-0.066\ \text{nm/s},$$

and the marker has moved $z_K=-0.0386\sqrt{86400}=-11.3$ µm, toward the copper-rich side. The small-step estimate (14), with coefficients taken at the marker plane, gives $-12.3$ µm, about 8 % too far.

These formulas can be confronted with a calculation that contains neither $\Phi$, $\tilde D$ nor $v$. The couple, 700 µm long on each side, is divided into 600 cells whose walls are lattice planes. Atoms cross the walls according to (7), with differences of $\mu_i$ between neighbouring cells, and each cell's width is the total volume of its atoms. A stiff differential-equation solver advances the atom numbers. The walls then move by themselves:

- The wall at the initial interface moves by $-11.34$ µm; (13) gives $-11.35$ µm. Its shift at 24 h is 2.000 times that at 6 h, as $\sqrt t$ requires.
- Walls starting at $-20.15$ and $+20.15$ µm move by $-8.41$ and $-6.64$ µm, in agreement with integration of $dz/dt=v$. Both move less than the interface marker, as expected from the speed maximum found in (15).
- At $x=0.150$, (16) applied to the simulated profile gives $\tilde D=0.0256$ µm²/s, as does (6). Uncrossed weights, $x_AD_A+x_BD_B$, would give 0.0522 µm²/s.
- With both tracer coefficients set to the nickel value, the interface wall moves by less than 0.001 µm.

This agreement supports the algebra that leads from the flux law (7), through (5), (6) and (9), to the profile, the marker shifts and (16). It does not test the physical premises, which the simulation shares.

## What the model leaves out

**Unequal atomic volumes.** The atomic volume of nickel is roughly 0.93 times that of copper. Repeating the simulation with this ratio, other inputs unchanged and the copper-rich end fixed, moves the marker by $-11.9$ µm, a 5 % larger shift.

**Vacancy wind.** Relation (7) ignores the correlation between a net vacancy flux and the atomic jumps. Manning's random-alloy theory, quoted here without derivation, multiplies $v$ at fixed gradient by $1/f$, and $\tilde D$ by

$$1+\frac{1-f}{f}\,\frac{x_Ax_B(D_A-D_B)^2}{(x_AD_A+x_BD_B)\tilde D},$$

where the $D_i$ are those of (9) and $f$ is the tracer correlation factor of a pure crystal with the same lattice, not that of either species in the alloy. Solving the linear equations for a vacancy's random walk on a finite fcc cluster gives the mean cosine $C$ between successive tracer jumps, and $f=(1+C)/(1-C)=0.78$. The factors at the marker plane are 1.28 for $v$ and 1.03 for $\tilde D$. Of the corrections estimated for this couple, that to $v$ is the largest.

**Imperfect sinks.** Let $s$ be the fractional departure of the vacancy concentration from equilibrium. Dislocations of density $\rho$ absorb or emit vacancies at a rate per site of about $\rho D_VX_Vs$, where $D_V$ and $X_V$ are the vacancy diffusivity and equilibrium fraction; a geometrical factor of order one is dropped. With $D_VX_V\approx(x_AD_A^*+x_BD_B^*)/f$, balance against the site-creation rate gives

$$s\sim\frac{f\,|\partial v/\partial z|}{\rho\,(x_AD_A^*+x_BD_B^*)},\qquad \frac{\partial v}{\partial z}=\frac{F'}{t}. \tag{17}$$

For $\rho=1$ µm$^{-2}$ the largest value in the couple at 24 h is $1.6\times10^{-5}$, so equilibrium is a good assumption at that time. The estimate scales as $1/\rho t$: it is of order one in the first second of the anneal, and about 0.04 after 1 h if $\rho=0.01$ µm$^{-2}$. It also ignores the effect of the vacancy gradient on the atomic fluxes, which is small only when the diffusion length $2\sqrt{\tilde Dt}$ (about 100 µm at 24 h) far exceeds the sink spacing $\rho^{-1/2}$ (1 µm here).

**The opposite limit: no sinks.** The net vacancy flux must then vanish. Vacancies redistribute until their gradient exerts a common force on both species, adding $c_iD_iu$ to each flux. Setting $J_A+J_B=0$ and using (4),

$$u=\frac{(D_B-D_A)\,\partial c_B/\partial z}{c_AD_A+c_BD_B},$$

$$J_B=-D_B\frac{\partial c_B}{\partial z}\left[1-\frac{c_B(D_B-D_A)}{c_AD_A+c_BD_B}\right]
=-\frac{D_AD_B}{x_AD_A+x_BD_B}\,\frac{\partial c_B}{\partial z}. \tag{18}$$

The last step uses $c_AD_A+c_BD_B-c_BD_B+c_BD_A=cD_A$. Here the $D_i$ are kept at their equilibrium-vacancy values. The lattice stands still. If one species is much slower and neither is dilute, the slower one controls mixing: for $D_A\to0$, (18) vanishes, whereas Darken's coefficient tends to $x_AD_B$.

**From the laboratory couple to an interconnect film.** Consider the same composition step in a film held for 1 h at 400 °C. Rough activation energies of 2.2 eV (Cu) and 2.4 eV (Ni) reduce the tracer coefficients in copper to $2.8\times10^{-3}$ and $1.9\times10^{-4}$ nm²/s. If the factor $e^{-5x}$ and the value of $w$ are kept from the couple, a further rough assumption, (6) gives at $x=0.16$ $\tilde D=1.45\times10^{-4}$ nm²/s and a diffusion length $2\sqrt{\tilde Dt}=1.4$ nm, about seven close-packed lattice planes, where a continuum description is already doubtful. Even with a high dislocation density of 1000 µm$^{-2}$, (17) yields a largest $s$ of about 66. A value above one cannot be read as an actual supersaturation; it says that these sinks cannot maintain equilibrium. The no-sink form (18) gives $5.3\times10^{-5}$ nm²/s, lower than Darken's value by a factor of 2.7.

Grain boundaries matter still more. For square columnar grains of width $d$ and boundaries of width $\delta=0.5$ nm, the boundary area fraction is about $2\delta/d$. With a rough boundary-to-lattice diffusivity ratio of $10^4$ at 1000 °C, grains of 200 µm give a transport ratio $2(0.5\times10^{-3})(10^4)/200=0.05$, a 5 % contribution. If the boundary activation energy is lower by 1.1 eV, the diffusivity ratio rises to $7.6\times10^7$ at 400 °C, and 100 nm grains give a transport ratio near $8\times10^5$. This compares the carrying capacities of the two paths; it is not an effective diffusivity for the film. On these inputs, equations (5) and (6) suit the coarse-grained couple as long as few pores form, with errors up to tens of per cent in $v$, but should not be used to predict mixing in a fine-grained copper–nickel film at 400 °C.
